# Young modulus of a perforated sheet and the solid's Poisson ratio

## A number that does not move

A thin sheet of organosilicate glass is pierced by round holes of diameter 1 µm on a square array of pitch 2 µm. Pulled along the array, it has an effective Young modulus of 0.6168 times that of the solid. This ratio is the same whether the solid's Poisson ratio is 0.15, 0.25 or 0.35. Over the same range, with the geometry fixed, the corresponding ratio of in-plane bulk moduli falls from 0.635 to 0.571, and the ratio of moduli for shear along the array axes rises from 0.452 to 0.492.

Lateral contraction certainly takes part in the deformation around a hole. What has to be explained is why it drops out of one modulus and not out of the others.

## Assumptions and conventions

The solid is homogeneous, isotropic and linearly elastic, with Young modulus $E$ and Poisson ratio $\nu$. The sheet lies in the $xy$ plane and is in plane stress, $\sigma_{zz}=\sigma_{xz}=\sigma_{yz}=0$. The holes repeat periodically, their edges carry no traction, and the solid between them is connected so that it can bear load. Tension is positive.

The brackets $\langle\cdot\rangle$ denote an average over the whole cell, holes included, with zero stress in the holes. The mean stress is $\bar\sigma=\langle\sigma\rangle$. The displacement is a uniform mean strain $\bar\varepsilon$ acting on position, plus a periodic part $u$. The effective compliance $S^*$ is defined by $\bar\varepsilon=S^*\bar\sigma$. For uniaxial mean stress of size $\bar\sigma_n$ along a direction $n$, the effective Young modulus is $E^*(n)=\bar\sigma_n/\bar\varepsilon_{nn}$.

The claim is that $E^*(n)/E$ depends on the geometry of the holes and on $n$, but not on $\nu$. The pattern need not be symmetric.

## The energy of plane stress

With $\sigma_{zz}=0$, Hooke's law reads

$$\varepsilon_{xx}=\frac{\sigma_{xx}-\nu\sigma_{yy}}{E},\quad \varepsilon_{yy}=\frac{\sigma_{yy}-\nu\sigma_{xx}}{E},\quad \varepsilon_{xy}=\frac{(1+\nu)\sigma_{xy}}{E}.$$

Twice the elastic energy density is $w=\sigma_{xx}\varepsilon_{xx}+\sigma_{yy}\varepsilon_{yy}+2\sigma_{xy}\varepsilon_{xy}$, so

$$E\,w=\sigma_{xx}^2+\sigma_{yy}^2-2\nu\,\sigma_{xx}\sigma_{yy}+2(1+\nu)\sigma_{xy}^2 .$$

Replace $\sigma_{xx}^2+\sigma_{yy}^2$ by $(\sigma_{xx}+\sigma_{yy})^2-2\sigma_{xx}\sigma_{yy}$. The two product terms combine to $-2(1+\nu)\sigma_{xx}\sigma_{yy}$, and

$$w=\frac1E\left[(\operatorname{tr}\sigma)^2-2(1+\nu)\det\sigma\right],\qquad \det\sigma=\sigma_{xx}\sigma_{yy}-\sigma_{xy}^2. \tag{1}$$

Poisson's ratio multiplies the determinant and nothing else. In principal stresses, $Ew=s_1^2+s_2^2-2\nu s_1s_2$, which is positive for every nonzero stress if $-1<\nu<1$. This two-dimensional range contains the range $-1<\nu<1/2$ of stable three-dimensional solids.

## The mean determinant is fixed by the mean stress

Call a stress field admissible if it is periodic, in equilibrium in the solid, free of traction at the hole edges, zero in the holes, and has the prescribed mean $\bar\sigma$. Such a field is in equilibrium over the whole cell in the integral sense. For any periodic smooth vector field $v$, integration by parts over the solid gives

$$\int\sigma_{ij}\,\partial_jv_i\,dA=\oint v_i\sigma_{ij}n_j\,ds-\int v_i\,\partial_j\sigma_{ij}\,dA=0,$$

because the edge traction and the divergence both vanish. The stress component along the edge may jump there; this does no harm.

Expand the field in Fourier components, $\sigma(x)=\sum_k\hat\sigma(k)e^{ik\cdot x}$. Equilibrium becomes $\hat\sigma(k)\,k=0$. For $k\neq0$ the symmetric matrix $\hat\sigma(k)$ therefore annihilates $k$, and it must be a multiple of the projector on the perpendicular direction $(-k_y,k_x)$:

$$\hat\sigma_{xx}=a\,k_y^2,\qquad \hat\sigma_{yy}=a\,k_x^2,\qquad \hat\sigma_{xy}=-a\,k_xk_y ,$$

with a complex number $a(k)$. By Parseval's theorem the mean of a product is the sum of the products of components, one of them conjugated. The term $k=0$ gives $\det\bar\sigma$, and thus

$$\langle\det\sigma\rangle=\det\bar\sigma+\sum_{k\ne0}|a|^2\left(k_y^2k_x^2-k_x^2k_y^2\right)=\det\bar\sigma. \tag{2}$$

However the stress winds around the holes, its mean determinant cannot change.

## The stress field does not know Poisson's ratio

Among admissible fields the true stress has the least $\langle w\rangle$. To see this, let $\sigma$ be the true stress with strain $\varepsilon$, and let $\sigma+\tau$ be another admissible field. Then $\tau$ is in equilibrium, vanishes in the holes and has zero mean. Since $w$ is quadratic,

$$\langle w(\sigma+\tau)\rangle=\langle w(\sigma)\rangle+2\langle\tau_{ij}\varepsilon_{ij}\rangle+\langle w(\tau)\rangle .$$

In the solid $\varepsilon_{ij}$ is $\bar\varepsilon_{ij}$ plus the symmetric gradient of $u$. The first part gives $\langle\tau_{ij}\rangle\bar\varepsilon_{ij}=0$, and the second gives zero by the integration by parts above. The last term is positive unless $\tau=0$. The true stress is thus the unique minimizer. The same integration by parts gives the minimum value, $\langle\sigma_{ij}\varepsilon_{ij}\rangle=\bar\sigma_{ij}\bar\varepsilon_{ij}=\bar\sigma S^*\bar\sigma$.

Insert (1) and use (2):

$$E\,\bar\sigma S^*\bar\sigma=\min_\sigma\langle(\operatorname{tr}\sigma)^2\rangle-2(1+\nu)\det\bar\sigma . \tag{3}$$

The second term is the same number for all competing fields, so it has no influence on which field wins. The minimizer is selected by the mean square trace alone. For given mean stress, the whole stress field in the sheet is therefore independent of both $E$ and $\nu$.

A uniaxial mean stress has one zero principal value, so $\det\bar\sigma=0$. The left side of (3) is then $E\bar\sigma_n^2/E^*(n)$, and

$$\boxed{\frac{E}{E^*(n)}=\frac{\min\langle(\operatorname{tr}\sigma)^2\rangle}{\bar\sigma_n^2}} \tag{4}$$

The right side contains geometry and direction only. Locally, lateral contraction does store or release energy, since $\det\sigma$ is nonzero near a hole. Those contributions cancel in the average when the mean stress is uniaxial.

## What happens to the other moduli

Equation (3) holds for every mean stress, so it fixes how the entire compliance changes with $\nu$. The minimum is a quadratic form in $\bar\sigma$ with purely geometric coefficients. Subtracting (3) at $\nu=0$ leaves

$$E\,\bar\sigma\,[S^*(\nu)-S^*(0)]\,\bar\sigma=-2\nu\left(\bar\sigma_{xx}\bar\sigma_{yy}-\bar\sigma_{xy}^2\right).$$

Order the stresses as $(xx,yy,xy)$ and use the engineering shear strain $2\varepsilon_{xy}$. The left side then contains $2S_{12}\bar\sigma_{xx}\bar\sigma_{yy}$ and $S_{33}\bar\sigma_{xy}^2$, so that

$$E\,\Delta S^*_{12}=-\nu,\qquad E\,\Delta S^*_{33}=2\nu, \tag{5}$$

and all other entries are unchanged.

For a pull along $x$, the effective Poisson ratio $\nu^*=-S^*_{12}/S^*_{11}$ obeys $\nu^*E/E^*=\nu+c$ with a geometric constant $c$. Hence $\nu^*=(E^*/E)(\nu+c)$: a change in $\nu$ reaches $\nu^*$ reduced by the factor $E^*/E$.

For a square array write $\alpha=E/E^*$ along the axis. Equal biaxial stress $p$ gives the area strain $2p(S^*_{11}+S^*_{12})=2p(\alpha-c-\nu)/E$, against $2p(1-\nu)/E$ in the solid. With $b=ES^*_{33}(0)/2$, the compliance for shear along the array axes is $2(b+\nu)/E$, against $2(1+\nu)/E$. The modulus ratios are therefore

$$\frac{K^*}{K}=\frac{1-\nu}{\alpha-c-\nu},\qquad \frac{G^*}{G}=\frac{1+\nu}{b+\nu}. \tag{6}$$

In both fractions $\nu$ shifts numerator and denominator by the same amount, which leaves the ratio unchanged only if the two are equal, as without holes. Biaxial tension and shear have nonzero $\det\bar\sigma$; that is why these moduli keep their dependence on $\nu$.

## A test without symmetry

The theorem was tested on a cell with two different lopsided holes, porosity 0.219. The periodic displacement problem was solved by finite elements, a method that uses none of the stress arguments above. The ratio $E^*/E$ ranges from 0.448 to 0.589 with direction, in steps of 15°. Between $\nu=-0.5$, $0$ and $0.45$ it changes by less than $7\times10^{-8}$ in any of these directions. Law (5) holds within $6\times10^{-7}$ in the entries of $ES^*$.

The local stress was compared too, for the mean stress $(1,\,0.5,\,0.3)$. Between $\nu=-0.5$ and $0.45$ it changes by $3\times10^{-4}$ of its root-mean-square value. The theory requires zero; the finite polynomials of the elements leave a small residue.

## Few holes: the slope is three

For round holes of radius $a$ at low porosity $\phi$, the ratio can be found by hand. An isolated hole under remote tension $\sigma$ along $x$ suffices to first order in $\phi$. Derive the stress from an Airy function $\psi$,

$$\sigma_{rr}=\frac{\psi_r}{r}+\frac{\psi_{\theta\theta}}{r^2},\quad \sigma_{\theta\theta}=\psi_{rr},\quad \sigma_{r\theta}=-\partial_r\!\left(\frac{\psi_\theta}{r}\right),$$

which satisfies equilibrium identically and has $\operatorname{tr}\sigma=\nabla^2\psi$. The uniform tension is $\psi=\sigma y^2/2=\sigma r^2(1-\cos2\theta)/4$. Add decaying stresses through

$$\psi_1=A\ln r+\left(B+\frac{C}{r^2}\right)\cos2\theta .$$

The tractions on a circle are then

$$\sigma_{rr}=\frac\sigma2+\frac{A}{r^2}+\left(\frac\sigma2-\frac{4B}{r^2}-\frac{6C}{r^4}\right)\cos2\theta,$$

$$\sigma_{r\theta}=-\left(\frac\sigma2+\frac{2B}{r^2}+\frac{6C}{r^4}\right)\sin2\theta .$$

Both vanish at $r=a$ if $A=-\sigma a^2/2$, $B=\sigma a^2/2$ and $C=-\sigma a^4/4$.

This field must also minimize the mean square trace. Its trace is $T=\sigma-2\sigma(a^2/r^2)\cos2\theta$, which is harmonic. A variation $\delta\psi$ of finite extent that leaves the hole unstressed is linear in $x$ and $y$ inside it, with continuous value and slope at the edge. By Green's identity, the first variation $2\int T\,\nabla^2\delta\psi\,dA$ reduces to edge integrals of $T\,\partial_r\delta\psi$ and $\delta\psi\,\partial_rT$. In the first, harmonics 0 and 2 of $T$ meet harmonic 1 of the slope; in the second, harmonic 2 meets harmonics 0 and 1. Both vanish, so the field is the true one.

At the edge the hoop stress is

$$\sigma_{\theta\theta}(a)=\psi_{rr}=\sigma(1-2\cos2\theta),$$

with peak $3\sigma$ at $\theta=90^\circ$ and minimum $-\sigma$ at $\theta=0$.

Now let the hole grow at fixed mean stress. For a cell of area $\mathcal A$ and unit thickness, the potential energy (elastic energy minus work of the load) is $-\tfrac12\mathcal A\,\sigma^2/E^*$ at its minimum. Because the displacement is a minimizer, its own first-order adjustment does not count. The change comes from the strip of solid removed, whose energy density is $\sigma_{\theta\theta}^2/2E$:

$$\frac{d}{da}\left(\frac{\mathcal A\sigma^2}{2E^*}\right)=\oint\frac{\sigma_{\theta\theta}^2}{2E}\,ds=\frac{\sigma^2a}{2E}\int_0^{2\pi}(1-2\cos2\theta)^2d\theta=\frac{\sigma^2}{2E}\,6\pi a .$$

The angular integral is $2\pi+4\pi$, as the cross term vanishes. Integration from $a=0$ gives $E/E^*=1+3\pi a^2/\mathcal A$, or

$$\frac{E}{E^*}=1+3\phi+O(\phi^2). \tag{7}$$

The finite-element slope, extrapolated to zero porosity, is 2.999. At the porosity of the membrane below, 0.196, formula (7) without its remainder would give $E^*/E=1/1.589=0.63$ in all directions. The computed values are 0.617 along the array and 0.515 along its diagonal, so interaction between holes is no longer small.

## The perforated membrane

Take $E=10$ GPa, $\nu=0.25$, thickness 0.1 µm and a mean tension of 20 MPa, counted over the full section including holes. The porosity is $\pi(0.5)^2/2^2=0.196$. Along the array,

$$E^*=0.6168\times10\ \text{GPa}=6.17\ \text{GPa},\qquad \bar\varepsilon=\frac{20}{6168}=0.32\%.$$

The mean square trace, computed from the stress field, is 1.621 in units of the squared mean stress. Its inverse is 0.617, as (4) requires.

The diagonal shows the cancellation at work. A unit uniaxial stress at 45° has $\bar\sigma_{xx}=\bar\sigma_{yy}=\bar\sigma_{xy}=\tfrac12$, so

$$\frac{E}{E^*_{45}}=\frac E4\left(2S^*_{11}+2S^*_{12}+S^*_{33}\right).$$

Here $ES^*_{11}=1.621$, $ES^*_{12}=-1.621\,\nu^*$ and $ES^*_{33}=2(1+\nu)/(G^*/G)$. For $\nu=0.25$, where $\nu^*=0.2357$ and $G^*/G=0.4728$, the bracket with its factor $E$ is $3.242-0.764+5.288=7.766$. For $\nu=0.35$, where $\nu^*=0.2973$ and $G^*/G=0.4920$, it is $3.242-0.964+5.488=7.766$. The cross term loses 0.200 and the shear term gains 0.200. Either way $E^*_{45}/E=4/7.766=0.515$, or 5.15 GPa.

Within this model, a modulus measured by pulling such a membrane along the array, with its sides free to contract, yields the solid's modulus as $E=1.62\,E^*$, with no need to know $\nu$. If the sides are held, as in a short, wide strip between clamps, the mean stress is no longer uniaxial. The apparent modulus is then $E^*/(1-\nu^{*2})$, about 6% higher for $\nu=0.25$, and it depends on $\nu$. A biaxial measurement has no such advantage: $K^*/K$ varies by about 11% of its middle value over the range of $\nu$ considered.

## When the sheet is not thin

Plane stress requires a sheet thin compared with the holes. In the opposite limit of very long holes, the axial strain takes a uniform value $e$, and $\sigma_{zz}=\nu\operatorname{tr}\sigma+Ee$, where $\sigma$ still means the in-plane stress. Substitution into the three-dimensional Hooke law gives

$$\varepsilon_{ij}=\frac{1+\nu}{E}\left(\sigma_{ij}-\nu\,\delta_{ij}\operatorname{tr}\sigma\right)-\nu e\,\delta_{ij}.$$

The first part is a plane-stress law with modulus $E/(1-\nu^2)$ and Poisson ratio $\nu/(1-\nu)$. The theorem applies to it, so its mean strain along the load is $(1-\nu^2)\alpha\bar\sigma_n/E$, with the same geometric $\alpha=E/E^*$. The second part is a uniform strain, which fits together without stress.

If no net axial force acts, $\langle\sigma_{zz}\rangle=\nu\bar\sigma_n+Ee(1-\phi)=0$, hence $e=-\nu\bar\sigma_n/[E(1-\phi)]$. Adding both parts gives the transverse modulus $E_T$:

$$\frac{E}{E_T}=(1-\nu^2)\,\alpha+\frac{\nu^2}{1-\phi}. \tag{8}$$

Poisson's ratio has returned, though only through its square. For the membrane's pattern and $\nu=0.25$, the right side is $0.9375\times1.621+0.0625/0.8037=1.598$, so $E_T/E=0.626$. For $\nu=0.15$ and $0.35$ the values are 0.620 and 0.635.

These two limits bound the modulus $E_{3D}$ at any thickness. The plane-stress field, repeated through the thickness, is an admissible three-dimensional stress. Its energy cannot lie below the true one, so $1/E^*\ge1/E_{3D}$. The long-hole displacement is an admissible trial displacement with potential energy $-\bar\sigma_n^2/2E_T$ per volume, which cannot lie below $-\bar\sigma_n^2/2E_{3D}$. Together,

$$E^*\le E_{3D}\le E_T .$$

A three-dimensional calculation, with displacements at most cubic through the thickness, gives $E_{3D}/E=0.6168$ for the thickness of 0.1 µm and about 0.62 for 2 µm, with the same holes and $\nu=0.25$. For the membrane the effect of thickness is negligible.

## When the edge or the solid is not uniform

The proof takes $(1+\nu)/E$ out of the average, so this combination must be the same throughout the solid. It also needs free hole edges. A stiff rim bonded to the edge violates the second condition: it exerts traction on the solid, so the solid's stress alone need not obey (2).

Suppose that etching leaves a rim 5 nm wide whose modulus exceeds that of the solid by 40 GPa. Model it as a line that resists stretching but not bending. Its stiffness is $40\ \text{GPa}\times5\ \text{nm}=200$ N/m, or 0.010 of $E$ times the pitch. It raises $E^*/E$ along the array from 0.617 to 0.637, by 3.2%. The dependence on $\nu$ remains slight: the ratio changes by $1.5\times10^{-4}$ between $\nu=0.15$ and $0.35$. With a rim a hundred times stiffer the change is 0.036, and the theorem is plainly lost.

## The model beside a real film

A modulus near 10 GPa and a Poisson ratio near 0.25 are rough typical values for dense SiCOH; highly porous grades are softer. The rim data and the tension are rough assumptions as well. Plasma etching can remove carbon from such a film and densify the hole walls, so the assumption of a free, uniform edge may fail. The rim assumed above raises the membrane's modulus by about 3%. A dielectric layer bonded to a substrate is a different object, since the substrate exerts traction on it. The theorem does not cover it.

The remaining assumptions concern the load:

- **Linearity.** The highest edge stress is $3.28\times20=66$ MPa, a strain of 0.66%. For small strains the relative correction to linear elasticity grows in proportion to the strain, with a coefficient that depends on the material and is not estimated here.
- **Wrinkling.** The edge is compressed by up to $0.61\times20=12$ MPa. A hinged plate strip as long as the hole diameter $d$, with thickness $t$, buckles in a half sine wave at $\pi^2Et^2/[12(1-\nu^2)d^2]=88$ MPa. This is well above the edge compression, which suggests that the sheet does not buckle locally at the holes; the buckling of the perforated sheet itself was not computed. The estimate says nothing about wrinkling of the membrane as a whole, which grips that hinder lateral contraction can cause in so thin a sheet, at a load set by its overall width rather than by the hole size.
- **Cracking.** A short edge flaw of length $\ell$ releases energy at the rate $1.12^2\pi\sigma^2\ell/E$. With a rough crack energy of 3 J/m² and the peak stress, the critical length is 1.8 µm. That exceeds the 1 µm of solid between holes, where the short-flaw formula no longer applies. For a flaw of 0.1 µm the formula gives 0.17 J/m², well below the crack energy. Slow crack growth in moist air is not included.

The numerical output lists the main computed values behind these estimates.

## Numbers as computed

```
TESTS ON TWO LOPSIDED HOLES (nu = -0.5, 0, 0.45)
porosity                               0.2192
E*/E, lowest and highest direction     0.4477 0.5891
largest change of E*/E with nu         6.1e-08
largest error of compliance law        5.2e-07
error of mean determinant              2.3e-07
relative rms change of stress field    3.3e-04
dilute slope of E/E* (circles)         2.999
EXAMPLE: PERFORATED SiCOH MEMBRANE
solid modulus, Poisson ratio           10.0 GPa, 0.25
pitch, diameter, thickness             2.0 1.0 0.1 um
porosity                               0.1963
nu    E*/E axis  E*/E diag  K*/K    G*/G    nu*
0.15  0.616824   0.515065   0.6347  0.4521  0.1740
0.25  0.616824   0.515065   0.6052  0.4728  0.2357
0.35  0.616824   0.515065   0.5706  0.4920  0.2973
change of axis ratio over these nu     1.1e-09
change of axis ratio, coarser elements 4.8e-07
mean (tr stress)^2 / (mean stress)^2   1.62121
E* along array                         6.168 GPa
E* along diagonal                      5.151 GPa
mean tension                           20.0 MPa
mean strain along array                0.324 %
NEGLECTED EFFECTS (load along array)
long-hole E_T/E at nu = 0.15           0.62007
long-hole E_T/E at nu = 0.25           0.62592
long-hole E_T/E at nu = 0.35           0.63490
3D E/E, thickness 0.1 um               0.61683
3D E/E, thickness 2 um                 0.62085
rim width, excess modulus              5 nm, 40 GPa
E*/E with rim                          0.63656
rise of E* due to rim                  3.20 %
change with nu (0.15-0.35), this rim   1.5e-04
rim stiffness / (E pitch), this rim    0.010
change with nu, rim stiffness ratio 1  0.0359
highest edge stress / mean stress      3.278
lowest edge stress / mean stress       -0.610
highest edge stress                    65.6 MPa
highest edge strain                    0.66 %
edge compression                       12.2 MPa
rough wrinkling stress                 88 MPa
rough crack energy                     3.0 J/m2
critical edge flaw                     1.77 um
width of solid between holes           1.00 um
```
